# Sulfur vacancies and the initial dissociation of oxygen on MoS2

## Definitions and conventions

Consider the exposed sulfur face of an MoS2 crystal in oxygen gas at temperature \(T\). A fraction \(c\) of its sulfur sites is vacant, and the rest are called perfect sites. An O2 molecule can dissociate at either kind. The quantities are:

- \(E_p=1.6\) eV and \(E_v=0.8\) eV, the barriers at a perfect site and at a vacancy;
- \(r_p\) and \(r_v\), the dissociation rates per perfect site and per vacancy;
- \(A_p\) and \(A_v\), the prefactors in \(r_i=A_i\exp(-E_i/k_BT)\), where \(i\) is \(p\) or \(v\);
- \(R\), the total rate at vacancies divided by the total rate at perfect sites.

Both barriers are measured from the same zero, an O2 molecule at rest far from the surface. This matters if a barrier is instead quoted from a weakly adsorbed state. Let that state lie \(D_i\) below the gas and let \(E_i'\) be the barrier measured from it. At low coverage and in equilibrium with the gas, its occupation contains the factor \(\exp(D_i/k_BT)\), and the rate then contains

\[
e^{D_i/k_BT}\,e^{-E_i'/k_BT}=e^{-(E_i'-D_i)/k_BT}.
\]

The barrier to use is therefore \(E_i=E_i'-D_i\). Two barriers measured from wells of different depth cannot be subtracted directly.

Dissociation is taken as irreversible, and \(R\) refers to the start of exposure, when all the vacancies are open. The claim to be examined is that \(R>10^9\) for \(c=10^{-4}\) and \(T=300\) K.

## Back-of-envelope argument

A vacancy has a barrier lower by 0.8 eV. At 300 K, \(k_BT=0.02585\) eV, so a factor of ten in rate costs

\[
k_BT\ln 10=0.02585\times2.303=0.0595\ \text{eV}.
\]

The lower barrier is worth \(0.8/0.0595=13.4\) powers of ten per site. Vacancies are rarer than perfect sites by four powers of ten. The difference is \(13.4-4=9.4\), so vacancies lead by about \(10^{9.4}\).

The estimate assumes that a molecule arriving with enough energy reacts equally readily at both kinds of site. It is also sensitive to rounding: \(k_BT\approx1/40\) eV would give 9.9 in place of 9.4. Since the claim clears nine by less than half a power of ten, its margin needs a more careful derivation.

## Controlled derivation

**Supply of gas.** Let \(n\) be the number density of O2, \(m\) its molecular mass and \(P=nk_BT\) its pressure. The velocity component \(v\) towards the surface has the Maxwell distribution

\[
f(v)=\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}.
\]

Molecules with velocity \(v\) strike unit area at a rate proportional to \(v\), because those within a distance \(v\,dt\) arrive during \(dt\). The flux is

\[
J=n\int_0^\infty v f(v)\,dv
 =n\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}
 =\frac{P}{\sqrt{2\pi mk_BT}}.
\]

The integral follows from \(v\,e^{-mv^2/2k_BT}=-(k_BT/m)\,\frac{d}{dv}e^{-mv^2/2k_BT}\). The last step uses \(n=P/k_BT\). A site of area \(s\) receives \(Js\) hits per second.

**Activation.** Suppose that a molecule dissociates if the energy of its motion normal to the surface exceeds \(E_i\). The lower limit of the integral becomes \(v_i=\sqrt{2E_i/m}\), and the same antiderivative gives

\[
r_i=s\,n\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}\,e^{-mv_i^2/2k_BT}
   =Js\,e^{-E_i/k_BT}.
\]

In this model both prefactors equal \(Js\), provided that a vacancy presents the same area as a perfect site.

**Populations.** Per sulfur site of the lattice, vacancies contribute \(c\,r_v\) and perfect sites \((1-c)\,r_p\). Hence

\[
R=\frac{c\,r_v}{(1-c)\,r_p}
 =\frac{c}{1-c}\,\frac{A_v}{A_p}\,
  \exp\!\left(\frac{E_p-E_v}{k_BT}\right).
\]

For equal prefactors, the pressure, the molecular mass and the site area cancel. Call the result \(R_0\):

\[
R_0=\frac{c}{1-c}\,e^{(E_p-E_v)/k_BT}
   =1.0001\times10^{-4}\times2.750\times10^{13}
   =2.75\times10^{9}.
\]

Thus \(\log_{10}R_0=9.44\), and the claim holds under the stated assumptions. The quick estimate differed only by replacing \(1-c\) with 1, a relative change of \(10^{-4}\).

## How firm the nine orders are

With unequal prefactors \(R=R_0A_v/A_p\), so \(R>10^9\) requires

\[
\frac{A_v}{A_p}>\frac{10^9}{R_0}=0.36 .
\]

In transition-state theory with a common gas-phase reactant, this ratio is the ratio of the partition functions of the two transition states, each measured from its own barrier top. A molecule held more tightly at the vacancy has fewer accessible states there, which lowers \(A_v/A_p\). A threefold reduction is enough to take \(R\) below \(10^9\).

The corresponding margin in energy follows by letting the barrier difference shrink by \(\delta\). This multiplies \(R_0\) by \(e^{-\delta/k_BT}\), and setting the product equal to \(10^9\) gives

\[
\delta=k_BT\ln\frac{R_0}{10^9}=0.02585\times\ln 2.75\ \text{eV}=26\ \text{meV}.
\]

If the difference is 0.1 eV smaller than assumed, \(R\) loses \(0.1/0.0595=1.68\) powers of ten and becomes \(10^{7.76}\). The exponent 9.44 is therefore a consequence of the given barriers, and its second decimal has no predictive value for a real surface.

The dominance itself is much firmer. At 300 K the two channels would be equal if \(c/(1-c)=1/(2.750\times10^{13})\), or \(c=3.6\times10^{-14}\), far below the assumed fraction.

**Temperature.** Setting \(R_0=Q\), taking the logarithm and solving for \(T\) gives

\[
T_Q=\frac{E_p-E_v}{k_B\ln[Q(1-c)/c]} .
\]

For \(Q=10^9\) this is 310 K, so warming by little more than 10 K takes the ratio below \(10^9\). For \(Q=1\) it is 1008 K, a formal crossing that assumes the surface and its vacancies survive unchanged. As \(T\to0\) this formula grows without limit, because it allows only thermal crossing of the barriers and leaves out tunnelling. As \(T\to\infty\) the exponential tends to 1 and \(R_0\to c/(1-c)\), the ratio of populations.

## A flake in oxygen

Take a square flake of side 10 µm at 300 K in 160 Torr of O2, roughly the oxygen pressure in air. With a lattice constant \(a=0.316\) nm, a rough value for MoS2, the area per sulfur site of the triangular lattice is

\[
s=\frac{\sqrt3}{2}a^2=0.0865\ \text{nm}^2 .
\]

The flake has \(10^8\,\text{nm}^2/0.0865\,\text{nm}^2=1.16\times10^9\) sites on its face, of which \(1.16\times10^5\) are vacant.

The flux is \(J=5.74\times10^{22}\) cm\(^{-2}\) s\(^{-1}\), so each site receives \(Js=4.96\times10^7\) hits per second. The rates per site are

\[
r_v=4.96\times10^7\times3.64\times10^{-14}=1.80\times10^{-6}\ \text{s}^{-1},
\]

\[
r_p=4.96\times10^7\times1.32\times10^{-27}=6.56\times10^{-20}\ \text{s}^{-1}.
\]

Multiplied by the numbers of sites, these give 0.21 events per second at vacancies, about one every five seconds. Perfect sites give \(7.6\times10^{-11}\) events per second, a mean wait of about 420 years for the whole flake. Even a single vacancy would react faster than all the perfect sites together, by \(1.80\times10^{-6}/7.6\times10^{-11}\approx2.4\times10^4\).

These absolute times inherit the full uncertainty of each barrier and prefactor. As long as only normal motion crosses the barrier, an error common to both barriers changes the times but cancels in \(R\).

## What happens as vacancies are used up

Suppose that each event closes the site at which it occurs. The open vacancies and the unreacted perfect sites, as fractions of all sites, are then

\[
N_v(t)=c\,e^{-r_vt},\qquad N_p(t)=(1-c)\,e^{-r_pt}.
\]

The ratio of the current rates is

\[
\frac{r_vN_v}{r_pN_p}=R_0\,e^{-(r_v-r_p)t},
\]

which reaches 1 at

\[
t_1=\frac{\ln R_0}{r_v-r_p}
   =\frac{21.7}{1.80\times10^{-6}\ \text{s}^{-1}}
   \approx139\ \text{days}.
\]

The mean life of a vacancy is \(1/r_v=6.4\) days. The ratio of current rates falls below \(10^9\) after about one such life and reaches 1 after about 22, because an exponential decay needs only the logarithm of \(R_0\) to cancel it.

The accumulated events behave differently. They are equal when

\[
c\,(1-e^{-r_vt})=(1-c)(1-e^{-r_pt}).
\]

At the late time sought, \(r_vt\gg1\), so the left side is \(c\). There \(r_pt\ll1\), so the right side is \((1-c)r_pt\). Therefore

\[
t_2\approx\frac{c}{(1-c)\,r_p}
   =\frac{1.0001\times10^{-4}}{6.56\times10^{-20}\ \text{s}^{-1}}
   \approx5\times10^7\ \text{years}.
\]

This time has no meaning as a forecast. It shows that in this model vacancies account for nearly all the dissociation over any practical exposure at 300 K, even after their current rate has fallen below that of the perfect sites.

**The same flake at 600 K.** Doubling the temperature halves the exponent, so the gain per site becomes \(\sqrt{2.750\times10^{13}}=5.24\times10^6\) and \(R_0=524\). At fixed pressure \(J\) falls by \(\sqrt2\), giving \(3.51\times10^7\) hits per site per second. The vacancy factor is \(\sqrt{3.64\times10^{-14}}=1.91\times10^{-7}\). The perfect-site factor at 600 K equals the vacancy factor at 300 K, because both the barrier and the temperature are doubled. Thus

\[
r_v=6.7\ \text{s}^{-1},\qquad r_p=1.28\times10^{-6}\ \text{s}^{-1}.
\]

Vacancies still lead at first, but they close in about 0.15 s on average. The accumulated events are equal after \(1.0001\times10^{-4}/1.28\times10^{-6}\approx78\) s. A large initial ratio therefore does not ensure that vacancies govern a long oxidation at high temperature.

## Sizes of the neglected effects

**Other forms of energy.** The derivation let only normal motion cross the barrier. Measure energy in units of \(k_BT\) and write \(x=E/k_BT\). The normal energy of arriving molecules has the density \(e^{-\epsilon}\), as the flux integral shows. The two tangential velocity components together have the same density: their speed \(b\), in units of \(\sqrt{2k_BT/m}\), has density \(2b\,e^{-b^2}\), and \(\epsilon=b^2\). If tangential energy can also be spent on the barrier, the probability of exceeding \(x\) is

\[
e^{-x}+\int_0^x e^{-\epsilon}e^{-(x-\epsilon)}\,d\epsilon=(1+x)\,e^{-x}.
\]

The first term covers a normal energy that suffices alone, and the integral covers cases where the tangential motion supplies the rest. Classical rotation of a linear molecule has two quadratic terms and adds another such density:

\[
e^{-x}+\int_0^x e^{-\epsilon}(1+x-\epsilon)e^{-(x-\epsilon)}\,d\epsilon
=\left(1+x+\frac{x^2}{2}\right)e^{-x}.
\]

The polynomial is larger for the higher barrier. With \(x_v=30.9\) and \(x_p=61.9\), tangential motion multiplies \(R_0\) by \(31.9/62.9=0.51\), giving \(10^{9.15}\). Including rotation gives \(10^{8.85}\), below nine orders. These are limits in which the added energy is fully usable. Vibration of the O2 bond is not included; if its energy also helped, the ratio would fall further. How much of it is usable depends on the forces near the surface.

**Spread of barriers.** Let the perfect-site barriers have a Gaussian spread \(\sigma\) about 1.6 eV, for example from uneven strain. With \(\epsilon\) now the deviation in eV, the exponent in the average rate is

\[
-\frac{\epsilon^2}{2\sigma^2}-\frac{\epsilon}{k_BT}
=-\frac{(\epsilon+\sigma^2/k_BT)^2}{2\sigma^2}
 +\frac{\sigma^2}{2(k_BT)^2}.
\]

The shifted Gaussian integrates to the same area, so the mean rate is multiplied by \(\exp[\sigma^2/2(k_BT)^2]\). An illustrative \(\sigma=0.05\) eV gives a factor of 6.5 and lowers the ratio to \(10^{8.63}\). An equal spread at the vacancies would cancel this factor.

**Tunnelling.** Near its top, approximate the barrier by an inverted parabola with wavenumber \(\tilde\nu\), and let \(y=hc_0\tilde\nu/k_BT\), where \(c_0\) is the speed of light. At energy \(uk_BT\) above the top, the transmission is \(1/(1+e^{-2\pi u/y})\). Relative to classical crossing, the thermal rate is multiplied by

\[
\kappa=\int_{-\infty}^{\infty}\frac{e^{-u}\,du}{1+e^{-2\pi u/y}}
=\frac{y}{2\pi}\int_{-\infty}^{\infty}\frac{e^{\alpha z}\,dz}{1+e^{z}},
\qquad \alpha=\frac{y}{2\pi},
\]

where \(z=-2\pi u/y\). Call the last integral \(I\). It converges for \(0<\alpha<1\). Close the contour along the line \(z+2\pi i\), where the integrand is multiplied by \(e^{2\pi i\alpha}\). The enclosed pole at \(z=i\pi\) has residue \(-e^{i\pi\alpha}\), so

\[
I\,(1-e^{2\pi i\alpha})=-2\pi i\,e^{i\pi\alpha}
\quad\Rightarrow\quad
I=\frac{\pi}{\sin\pi\alpha},\qquad
\kappa=\frac{y/2}{\sin(y/2)} .
\]

The true lower limit is \(-x\), not \(-\infty\), but the integrand there is negligible for these barriers. For an illustrative \(\tilde\nu=500\) cm\(^{-1}\), \(y=2.40\) and \(\kappa=1.29\). Applied to perfect sites alone, this gives \(10^{9.33}\).

**All together.** Multiply \(R_0\) by the separate factors for tangential and rotational energy, for the spread and tunnelling at perfect sites alone, and for a barrier difference smaller by 0.1 eV. The product is \(10^{6.25}\). It treats the factors as independent, although the energy polynomial \(1+x+x^2/2\) itself depends on the barrier. A smaller \(E_p\) lowers the polynomial at perfect sites, and a larger \(E_v\) raises it at vacancies, so a joint calculation would give a somewhat larger ratio. This is one unfavourable combination, not a lower bound, and vacancies still lead by more than a million.

## Comparison with real MoS2

The assumed fraction corresponds to \(1.2\times10^{11}\) vacancies per cm\(^2\). This is low for many real samples, for which \(10^{12}\) to \(10^{13}\) cm\(^{-2}\) is a rough range. At \(10^{13}\) cm\(^{-2}\), \(c\) is about 0.009 and \(R_0\) rises to about \(2\times10^{11}\), with the barriers held fixed. On the other hand, some vacancies may already hold oxygen before the exposure begins. If only a fraction \(g\) is open, \(R_0\) is multiplied by \(g\), and at the original \(c\) nine orders require \(g>0.36\).

A real flake also has edges, and every layer adds its own. For a flake one layer thick, counting one site per lattice constant along the perimeter gives \(4\times10^4\,\text{nm}/0.316\,\text{nm}=1.27\times10^5\) edge sites, slightly more than the assumed vacancies. If edge sites had the same rate as vacancies, they would supply about half of the initial events. The ratio \(R\) between vacancies and perfect sites would not change, but vacancies would no longer dominate the flake as a whole.

Light, water, charging, changes of electron spin and activation of sites beside oxidised ones are also left out. An effect that changes only the barrier difference can be judged against the margin of 26 meV, and one that changes only the prefactor ratio against 0.36. Effects that act together must be combined first, because each margin assumes that the other quantity is unchanged. Activation of neighbouring sites would instead require a model of how oxidation spreads, because the perfect sites would no longer react independently.
